# A Pinning Factor of One Does Not Rule Out an Interface Dipole: test program

```python
# RESULT UNDER TEST
# The electron barrier is phi = Phi - chi + Delta, where Phi is the metal work
# function, chi the oxide affinity and Delta the rise of electron energy from
# metal to oxide due to interface charge. The slope S = dphi/dPhi is
# 1 + dDelta/dPhi, so S = 1 means a constant Delta, not a zero Delta.
# With gap states of constant density D at the oxide side of a layer of
# thickness d and permittivity eps: S = 1/(1 + e^2 D d/(eps0 eps)).
# A fixed dipole between metal and states shifts all barriers by S*Delta0;
# a fixed dipole beyond the states shifts them all by Delta0.
# Units inside the program: eV, nm, elementary charges per nm^2.
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, simpson, quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

K = const.e / const.epsilon_0 * 1e9          # e/eps0 in V nm
kT = const.k * 300.0 / const.e               # eV

# Model parameters: oxide values roughly those of HfO2, interface values assumed
metals = np.array([4.1, 4.4, 4.7, 5.0, 5.3])  # work functions, eV
chi, gap, cnl_depth = 2.5, 5.8, 2.2           # eV
layer, eps_layer = 0.25, 6.0                  # nm, relative
fixed_density = 0.5                           # charges per nm^2
state_density = 1.0                           # states per eV per nm^2
eps_static, eps_optical, oxide_thickness = 20.0, 4.0, 10.0

# Electron energy profile from smeared charge sheets (Poisson equation)
z = np.linspace(-0.3, 1.8, 2101)
smear = 0.02


def unit_sheet(position):
    return (np.exp(-0.5 * ((z - position) / smear) ** 2)
            / (smear * np.sqrt(2 * np.pi)))


metal_face, layer_end = unit_sheet(0.0), unit_sheet(layer)
deep_pair = unit_sheet(1.0) - unit_sheet(1.0 + layer)
index_states = np.argmin(abs(z - 0.6))        # flat region next to the states


def energy_profile(charge):
    field = cumulative_trapezoid(K * charge / eps_layer, z, initial=0)
    return cumulative_trapezoid(field, z, initial=0)


# Gap states: u is energy relative to the neutrality level
u = np.linspace(-(gap - cnl_depth), cnl_depth, 4001)


def solve_barriers(density, near=0.0, deep=0.0, width=None):
    """Self-consistent barriers for all metals; width sets D(u) curvature."""
    def dos(energy):
        extra = 0.0 if width is None else (energy / width) ** 2
        return density * (1.0 + extra + 0.0 * energy)
    neutral_filling = quad(dos, u[0], 0.0)[0]

    def profile(local_barrier):
        fermi = cnl_depth - local_barrier
        filling = simpson(dos(u) * expit((fermi - u) / kT), x=u)
        sheet = -(filling - neutral_filling) - near
        return energy_profile(sheet * (layer_end - metal_face)
                              + deep * deep_pair)
    result = []
    for work_function in metals:
        def mismatch(b):
            return b - (work_function - chi + profile(b)[index_states])
        local = brentq(mismatch, 0.2, gap - 0.2, xtol=1e-10)
        result.append(work_function - chi + profile(local)[-1])
    return np.array(result)


def slope(values):
    return np.polyfit(metals, values, 1)[0]


def row(values, digits=3):
    return " ".join(f"{v:.{digits}f}" for v in values)


# Fixed dipole step: Poisson integration against the sheet formula
step_formula = K * fixed_density * layer / eps_layer
step_numeric = energy_profile(fixed_density * (metal_face - layer_end))[-1]
assert abs(step_numeric - step_formula) < 1e-5

# Barriers without and with gap states
free = solve_barriers(0.0)
free_dipole = solve_barriers(0.0, near=fixed_density)
pinned = solve_barriers(state_density)
pinned_near = solve_barriers(state_density, near=fixed_density)
pinned_deep = solve_barriers(state_density, deep=fixed_density)
alpha = K * state_density * layer / eps_layer
S = 1.0 / (1.0 + alpha)
assert abs(slope(free_dipole) - 1) < 1e-5
assert np.allclose(free_dipole - free, step_formula, atol=1e-5)
for barriers in (pinned, pinned_near, pinned_deep):
    assert abs(slope(barriers) - S) < 1e-4
assert np.allclose(pinned_near - pinned, S * step_formula, atol=1e-4)
assert np.allclose(pinned_deep - pinned, step_formula, atol=1e-4)
closed = S * (metals - chi) + (1 - S) * cnl_depth
assert np.allclose(pinned, closed, atol=1e-4)
total_dipole = pinned - (metals - chi)
assert abs(total_dipole[2]) < 1e-4 and abs(total_dipole[0]) > 0.1

# Energy-dependent state density: the equal shift is lost
curve_width = 0.5
curved = solve_barriers(state_density, width=curve_width)
curved_near = solve_barriers(state_density, near=fixed_density,
                             width=curve_width)
curved_shift = curved_near - curved
assert np.ptp(curved_shift) > 0.005
assert abs(slope(curved_near) - slope(curved)) > 0.005

# A fitted slope of one with a dipole that varies from metal to metal
parabola = 0.3 + 0.1 * ((metals - metals.mean()) / 0.6) ** 2
tilted = parabola + 0.05 * np.sin(3 * metals)
for dipole in (parabola, tilted):
    covariance = np.mean((dipole - dipole.mean()) * (metals - metals.mean()))
    assert abs(slope(metals - chi + dipole)
               - (1 + covariance / np.var(metals))) < 1e-10
parabola_slope = slope(metals - chi + parabola)
assert abs(parabola_slope - 1) < 1e-10 and np.ptp(parabola) > 0.05
assert abs(slope(metals - chi + tilted) - 1) > 1e-3

# Intercept of the unpinned line with a dipole
intercept = np.polyfit(metals, free_dipole, 1)[1]
assert abs(intercept - (step_formula - chi)) < 1e-4


# Neglected effect 1: oxide field, two dielectrics in series, finite differences
def series_drop(total_drop):
    h = 0.025
    n_layer, n_oxide = round(layer / h), round(oxide_thickness / h)
    eps = np.r_[np.full(n_layer, eps_layer), np.full(n_oxide, eps_static)]
    n = len(eps)
    matrix = (np.diag(eps[:-1] + eps[1:]) - np.diag(eps[1:-1], 1)
              - np.diag(eps[1:-1], -1))
    source = np.zeros(n - 1)
    source[-1] = -eps[-1] * total_drop
    energy = np.r_[0.0, np.linalg.solve(matrix, source), -total_drop]
    return -energy[n_layer], (energy[n_layer] - energy[-1]) / oxide_thickness


lowest_drop = 0.8                             # eV, metal of lowest Phi
drops = lowest_drop + metals - metals[0]      # same bias for all metals
layer_drop, oxide_field = np.array([series_drop(w) for w in drops]).T
assert np.allclose(layer_drop, eps_static * oxide_field * layer / eps_layer,
                   rtol=1e-8)
slope_layer = slope(free_dipole - layer_drop)
share = (layer / eps_layer) / (layer / eps_layer
                               + oxide_thickness / eps_static)
assert abs(slope_layer - (1 - share)) < 1e-5


# Neglected effect 2: image force, top of the barrier found numerically
def image_lowering(field):
    def negative_energy(x):
        return K / (16 * np.pi * eps_optical * x) + field * x
    return minimize_scalar(negative_energy, bounds=(0.05, 10.0),
                           method="bounded", options={"xatol": 1e-9}).fun


image = np.array([image_lowering(f) for f in oxide_field])
assert np.allclose(image, np.sqrt(K * oxide_field / (4 * np.pi * eps_optical)),
                   atol=1e-7)
slope_image = slope(free_dipole - image)
assert slope_image < 1 and slope_layer < 1

# Neglected effect 3: discrete dipoles, square lattice with metal images
spacing = 1 / np.sqrt(fixed_density)
height = 1.0
grid = np.arange(-400, 401) * spacing
gx, gy = np.meshgrid(grid, grid)


def lattice_energy(x, y):
    r2 = (gx - x) ** 2 + (gy - y) ** 2
    pair = (1 / np.sqrt(r2 + (height - layer) ** 2)
            - 1 / np.sqrt(r2 + (height + layer) ** 2))
    return K / (4 * np.pi * eps_layer) * pair.sum()


ripple = lattice_energy(0, 0) - lattice_energy(spacing / 2, spacing / 2)
ripple_fourier = 0.0
for m in range(-5, 6):
    for n in range(-5, 6):
        if (m + n) % 2:
            G = 2 * np.pi / spacing * np.hypot(m, n)
            ripple_fourier += (2 * K * fixed_density / (eps_layer * G)
                               * np.exp(-G * height) * np.sinh(G * layer))
assert abs(ripple / ripple_fourier - 1) < 2e-3

print("INPUTS (oxide values roughly HfO2; model metals and interface)")
print("Metal work functions (eV):", row(metals, 1))
print(f"Oxide affinity (eV): {chi:.1f}")
print(f"Oxide gap (eV): {gap:.1f}")
print(f"Neutrality level below conduction band (eV): {cnl_depth:.1f}")
print(f"Layer thickness (nm): {layer:.2f}")
print(f"Layer relative permittivity: {eps_layer:.1f}")
print(f"Fixed dipole charge density (1e13 cm^-2): {fixed_density*10:.1f}")
print(f"Gap-state density (1e14 eV^-1 cm^-2): {state_density:.1f}")
print(f"e/eps0 (V nm): {K:.4f}")
print("RESULTS")
print(f"Fixed dipole step, formula (eV): {step_formula:.4f}")
print(f"Fixed dipole step, Poisson integration (eV): {step_numeric:.4f}")
print("Barriers, no states, no dipole (eV):", row(free))
print("Barriers, no states, dipole (eV):", row(free_dipole))
print(f"Slopes of these two: {slope(free):.4f} {slope(free_dipole):.4f}")
print(f"Intercept with dipole (eV): {intercept:.4f}")
print(f"Affinity misread if dipole is taken as zero (eV): {-intercept:.4f}")
print(f"State response alpha: {alpha:.4f}")
print(f"Slope from formula 1/(1+alpha): {S:.4f}")
print("Barriers, states, no dipole (eV):", row(pinned))
print("Barriers, states, dipole before states (eV):", row(pinned_near))
print("Barriers, states, dipole beyond states (eV):", row(pinned_deep))
print("Fitted slopes of these three:",
      row([slope(b) for b in (pinned, pinned_near, pinned_deep)], 4))
print(f"Mean shift, dipole before states (eV): "
      f"{np.mean(pinned_near - pinned):.4f}")
print(f"Mean shift, dipole beyond states (eV): "
      f"{np.mean(pinned_deep - pinned):.4f}")
print("Total dipole step, states only (eV):",
      row(np.round(total_dipole, 3) + 0.0))
print("ENERGY-DEPENDENT STATES, D(u) = D*(1 + (u/w)^2)")
print(f"Width w (eV): {curve_width:.1f}")
print("Shifts by dipole before states (eV):", row(curved_shift))
print(f"Slope without and with dipole: {slope(curved):.4f} "
      f"{slope(curved_near):.4f}")
print("VARYING DIPOLE WITH FITTED SLOPE ONE")
print("Dipole steps (eV):", row(parabola))
print(f"Fitted slope: {parabola_slope:.4f}")
print("NEGLECTED EFFECTS, UNPINNED INTERFACE AT EQUAL BIAS")
print(f"Oxide thickness (nm): {oxide_thickness:.1f}")
print(f"Oxide permittivity, static and optical: {eps_static:.1f} "
      f"{eps_optical:.1f}")
print("Band drop from added field, layer and oxide (eV):", row(drops, 1))
print("Oxide fields (MV/cm):", row(oxide_field * 10))
print("Part of this drop across layer (eV):", row(layer_drop))
print(f"Apparent slope from layer drop alone: {slope_layer:.4f}")
print("Image-force lowering (eV):", row(image))
print(f"Apparent slope from image force alone: {slope_image:.4f}")
print(f"Dipole spacing on square lattice (nm): {spacing:.3f}")
print(f"Lateral ripple for layer permittivity throughout, peak to valley, {height:.1f} nm from metal (meV): "
      f"{ripple*1000:.1f}")
print(f"Thermal energy at 300 K (meV): {kT*1000:.2f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
INPUTS (oxide values roughly HfO2; model metals and interface)
Metal work functions (eV): 4.1 4.4 4.7 5.0 5.3
Oxide affinity (eV): 2.5
Oxide gap (eV): 5.8
Neutrality level below conduction band (eV): 2.2
Layer thickness (nm): 0.25
Layer relative permittivity: 6.0
Fixed dipole charge density (1e13 cm^-2): 5.0
Gap-state density (1e14 eV^-1 cm^-2): 1.0
e/eps0 (V nm): 18.0951
RESULTS
Fixed dipole step, formula (eV): 0.3770
Fixed dipole step, Poisson integration (eV): 0.3770
Barriers, no states, no dipole (eV): 1.600 1.900 2.200 2.500 2.800
Barriers, no states, dipole (eV): 1.977 2.277 2.577 2.877 3.177
Slopes of these two: 1.0000 1.0000
Intercept with dipole (eV): -2.1230
Affinity misread if dipole is taken as zero (eV): 2.1230
State response alpha: 0.7540
Slope from formula 1/(1+alpha): 0.5701
Barriers, states, no dipole (eV): 1.858 2.029 2.200 2.371 2.542
Barriers, states, dipole before states (eV): 2.073 2.244 2.415 2.586 2.757
Barriers, states, dipole beyond states (eV): 2.235 2.406 2.577 2.748 2.919
Fitted slopes of these three: 0.5701 0.5701 0.5701
Mean shift, dipole before states (eV): 0.2149
Mean shift, dipole beyond states (eV): 0.3770
Total dipole step, states only (eV): 0.258 0.129 0.000 -0.129 -0.258
ENERGY-DEPENDENT STATES, D(u) = D*(1 + (u/w)^2)
Width w (eV): 0.5
Shifts by dipole before states (eV): 0.196 0.211 0.209 0.191 0.167
Slope without and with dipole: 0.5408 0.5142
VARYING DIPOLE WITH FITTED SLOPE ONE
Dipole steps (eV): 0.400 0.325 0.300 0.325 0.400
Fitted slope: 1.0000
NEGLECTED EFFECTS, UNPINNED INTERFACE AT EQUAL BIAS
Oxide thickness (nm): 10.0
Oxide permittivity, static and optical: 20.0 4.0
Band drop from added field, layer and oxide (eV): 0.8 1.1 1.4 1.7 2.0
Oxide fields (MV/cm): 0.738 1.015 1.292 1.569 1.846
Part of this drop across layer (eV): 0.062 0.085 0.108 0.131 0.154
Apparent slope from layer drop alone: 0.9231
Image-force lowering (eV): 0.163 0.191 0.216 0.238 0.258
Apparent slope from image force alone: 0.9213
Dipole spacing on square lattice (nm): 1.414
Lateral ripple for layer permittivity throughout, peak to valley, 1.0 nm from metal (meV): 44.0
Thermal energy at 300 K (meV): 25.85
ALL CHECKS PASSED
```
